# The Interface Term in the Composition of Supercycle-Grown Oxide Films: verification in Python

```python
"""
Composition of a film grown by atomic layer deposition in supercycles of
m consecutive cycles of oxide A followed by n consecutive cycles of oxide B.

Result under test: if only the first A cycle on B has a modified uptake,
a + delta instead of a, then the metal ratio is
    N_A/N_B = (m a / n b) (1 + eps/m),    eps = delta/a,
so the interface term relative to the bulk term is eps/m.
If a cycle covers the foreign surface incompletely, the interface term
carries a memory over several cycles and has another closed form.

a, b      uptake of A on A and of B on B, metal atoms per nm^2 and cycle
N_A, N_B  metal atoms per nm^2 and supercycle in the periodic regime
x         N_A/(N_A+N_B);  x0 is the same without interface terms
landing   probability per site and cycle that a metal atom is taken up;
          key 'AB' means a cycle of A on a site terminated by B
cover     probability that a cycle converts a foreign site to its own oxide;
          it is at least the landing probability on a foreign site
"""
import numpy as np

SITES = 5.0  # surface sites per nm^2
LANDING = {"AA": 0.40, "AB": 0.24, "BB": 0.60, "BA": 0.60}
FULL = {"A": 1.0, "B": 1.0}
PARTIAL = {"A": 0.5, "B": 0.8}


def mean_uptake(sequence, landing, cover, periods=40):
    """Follow the mean termination cycle by cycle; return last-period uptake."""
    b_fraction = 0.5
    for _ in range(periods):
        atoms = {"A": 0.0, "B": 0.0}
        for oxide in sequence:
            atoms[oxide] += (b_fraction * landing[oxide + "B"]
                             + (1 - b_fraction) * landing[oxide + "A"])
            if oxide == "A":
                b_fraction *= 1 - cover["A"]
            else:
                b_fraction += (1 - b_fraction) * cover["B"]
    return SITES * atoms["A"], SITES * atoms["B"]


def site_simulation(sequence, landing, cover, rng,
                    n_sites=100000, burn_in=5, counted=30):
    """Random histories of individual sites; mean uptake per supercycle."""
    b_terminated = np.zeros(n_sites, dtype=bool)
    atoms = {"A": 0, "B": 0}
    for period in range(burn_in + counted):
        for oxide in sequence:
            draw = rng.random(n_sites)
            chance = np.where(b_terminated, landing[oxide + "B"],
                              landing[oxide + "A"])
            if period >= burn_in:
                atoms[oxide] += np.count_nonzero(draw < chance)
            converted = draw < cover[oxide]
            if oxide == "A":
                b_terminated &= ~converted
            else:
                b_terminated |= converted
    scale = SITES / (n_sites * counted)
    return atoms["A"] * scale, atoms["B"] * scale


def fraction(n_a, n_b):
    return n_a / (n_a + n_b)


def interface_terms(m, n, delta_a, delta_b, cover):
    """Closed forms for the periodic interface terms of A and of B."""
    left_a = (1 - cover["A"]) ** m
    left_b = (1 - cover["B"]) ** n
    common = (1 - left_a) * (1 - left_b) / (1 - left_a * left_b)
    return delta_a * common / cover["A"], delta_b * common / cover["B"]


a = SITES * LANDING["AA"]
b = SITES * LANDING["BB"]
delta = SITES * (LANDING["AB"] - LANDING["AA"])
eps = delta / a
print(f"site density: {SITES:.1f} nm^-2")
print(f"A on A, uptake a: {a:.2f} nm^-2 per cycle")
print(f"first A cycle on B: {a + delta:.2f} nm^-2")
print(f"B on B and B on A, uptake b: {b:.2f} nm^-2 per cycle")
print(f"interface term delta: {delta:.2f} nm^-2; eps = {eps:.2f}")

# Random site histories against the block formulas.
# The statistical standard error is below 0.004 nm^-2.
rng = np.random.default_rng(12345)
print("site simulation: N_A simulated / formula (nm^-2)")
for m, n, cover, name in ((1, 1, FULL, "complete"), (2, 2, FULL, "complete"),
                          (4, 2, FULL, "complete"),
                          (3, 2, PARTIAL, "incomplete")):
    sim_a, sim_b = site_simulation("A" * m + "B" * n, LANDING, cover, rng)
    if cover is FULL:
        formula_a = a * (m + eps)
    else:
        formula_a = m * a + interface_terms(m, n, delta, 0.0, cover)[0]
        assert abs(sim_a - a * (m + eps)) > 0.1  # one-cycle law must fail
    assert abs(sim_a - formula_a) < 0.02
    assert abs(sim_b - n * b) < 0.02
    print(f"  m={m} n={n} {name} covering: {sim_a:.3f} / {formula_a:.3f}")

# Equal blocks: exact ratio law and approach of the fraction to x0.
x0_equal = fraction(a, b)
print(f"x0 for m=n: {x0_equal:.4f}")
print("m=n: N_A, N_B (nm^-2), x, x-x0, relative ratio shift")
for m in (1, 2, 5, 10, 20):
    n_a, n_b = mean_uptake("A" * m + "B" * m, LANDING, FULL)
    ratio_shift = (n_a / n_b) / (a / b) - 1
    assert abs(ratio_shift - eps / m) < 1e-11
    x = fraction(n_a, n_b)
    print(f"  {m:2d}: {n_a:.1f}, {n_b:.1f}, {x:.4f}, "
          f"{x - x0_equal:.4f}, {ratio_shift:.3f}")

# Fraction formula when both oxides have a modified first cycle.
both = dict(LANDING, BA=0.75)
eps_b = both["BA"] / both["BB"] - 1
for m, n in ((1, 1), (1, 4), (3, 2), (7, 1)):
    x = fraction(*mean_uptake("A" * m + "B" * n, both, FULL))
    x0 = fraction(m * a, n * b)
    u, v = eps / m, eps_b / n
    predicted = x0 * (1 - x0) * (u - v) / (1 + x0 * u + (1 - x0) * v)
    assert abs(x - x0 - predicted) < 1e-12

# Equal relative interface terms cancel in the composition.
balanced = dict(LANDING, BA=0.36)
x_balanced = fraction(*mean_uptake("AAABBB", balanced, FULL))
assert abs(x_balanced - x0_equal) < 1e-12
print(f"first B cycle on A lowered to {SITES * balanced['BA']:.2f} nm^-2, "
      f"m=n=3: x = {x_balanced:.4f}")


def shift(m, n):
    n_a, n_b = mean_uptake("A" * m + "B" * n, LANDING, FULL, periods=3)
    return fraction(n_a, n_b) - fraction(m * a, n * b)


# Three different ways of lengthening the supercycle.
slope_ratio = np.log2(shift(4000, 4000) / shift(2000, 2000))
slope_fixed_n = np.log2(shift(4000, 2) / shift(2000, 2))
relative_fixed_m = shift(2, 4000) / fraction(2 * a, 4000 * b)
assert abs(slope_ratio + 1) < 0.005
assert abs(slope_fixed_n + 2) < 0.005
assert abs(relative_fixed_m - eps / 2) < 0.001
print(f"power of m in x-x0, m=n, m from 2000 to 4000: {slope_ratio:.3f}")
print(f"power of m in x-x0, n=2, m from 2000 to 4000: {slope_fixed_n:.3f}")
print(f"(x-x0)/x0 for m=2, n=4000: {relative_fixed_m:.4f}")

# With complete covering, a mean A block longer by -eps cycles restores
# the target fraction.
blocks = (2, 2, 2, 3, 3)
recipe = "".join("A" * length + "BB" for length in blocks)
recipe_a, recipe_b = mean_uptake(recipe, LANDING, FULL)
assert abs(np.mean(blocks) - (2 - eps)) < 1e-12
assert abs(fraction(recipe_a, recipe_b) - x0_equal) < 1e-12
# With complete covering, the order and the individual lengths of the A blocks
# are irrelevant at fixed numbers of cycles and junctions.
reordered = "".join("A" * length + "BB" for length in (3, 2, 3, 2, 2))
uneven = "".join("A" * length + "BB" for length in (1, 1, 1, 1, 8))
for other in (reordered, uneven):
    assert np.allclose(mean_uptake(other, LANDING, FULL),
                       (recipe_a, recipe_b), atol=1e-11)
print(f"recipe with A blocks {blocks}, B blocks of 2: "
      f"mean A block {np.mean(blocks):.1f} cycles")
print(f"  N_A = {recipe_a:.1f} nm^-2, N_B = {recipe_b:.1f} nm^-2, "
      f"x = {fraction(recipe_a, recipe_b):.4f}")

# Incomplete covering: closed forms for both oxides.
delta_b = SITES * (both["BA"] - both["BB"])
for m, n in ((1, 1), (1, 5), (4, 1), (3, 7)):
    n_a, n_b = mean_uptake("A" * m + "B" * n, both, PARTIAL)
    term_a, term_b = interface_terms(m, n, delta, delta_b, PARTIAL)
    assert abs(n_a - m * a - term_a) < 1e-11
    assert abs(n_b - n * b - term_b) < 1e-11
print(f"incomplete covering: c_A = {PARTIAL['A']:.1f}, "
      f"c_B = {PARTIAL['B']:.1f}")
print("m=n: interface term E_A (nm^-2), E_A/(m a), m times that, x")
for m in (1, 2, 5, 10, 20):
    n_a, n_b = mean_uptake("A" * m + "B" * m, LANDING, PARTIAL)
    excess = n_a - m * a
    print(f"  {m:2d}: {excess:.4f}, {excess / (m * a):.4f}, "
          f"{excess / a:.4f}, {fraction(n_a, n_b):.4f}")
limit = delta / PARTIAL["A"]
assert abs(excess - limit) < 1e-5
print(f"long-block limit of E_A: {limit:.2f} nm^-2")

# A deviation delta/k in cycle k has no convergent sum: no pure 1/m law.
print("deviation delta/k: m times relative influence")
scaled = {}
for m in (10, 100, 1000):
    scaled[m] = sum(delta / k for k in range(1, m + 1)) / a
    assert abs(scaled[m] - eps * (np.log(m) + np.euler_gamma)) < 0.6 / m
    print(f"  m={m}: {scaled[m]:.3f}")
assert abs(scaled[1000] - scaled[100] - eps * np.log(10)) < 0.003

print("done: every assertion held")
```

Printed output:

```
site density: 5.0 nm^-2
A on A, uptake a: 2.00 nm^-2 per cycle
first A cycle on B: 1.20 nm^-2
B on B and B on A, uptake b: 3.00 nm^-2 per cycle
interface term delta: -0.80 nm^-2; eps = -0.40
site simulation: N_A simulated / formula (nm^-2)
  m=1 n=1 complete covering: 1.199 / 1.200
  m=2 n=2 complete covering: 3.197 / 3.200
  m=4 n=2 complete covering: 7.198 / 7.200
  m=3 n=2 incomplete covering: 4.646 / 4.649
x0 for m=n: 0.4000
m=n: N_A, N_B (nm^-2), x, x-x0, relative ratio shift
   1: 1.2, 3.0, 0.2857, -0.1143, -0.400
   2: 3.2, 6.0, 0.3478, -0.0522, -0.200
   5: 9.2, 15.0, 0.3802, -0.0198, -0.080
  10: 19.2, 30.0, 0.3902, -0.0098, -0.040
  20: 39.2, 60.0, 0.3952, -0.0048, -0.020
first B cycle on A lowered to 1.80 nm^-2, m=n=3: x = 0.4000
power of m in x-x0, m=n, m from 2000 to 4000: -1.000
power of m in x-x0, n=2, m from 2000 to 4000: -1.998
(x-x0)/x0 for m=2, n=4000: -0.1999
recipe with A blocks (2, 2, 2, 3, 3), B blocks of 2: mean A block 2.4 cycles
  N_A = 20.0 nm^-2, N_B = 30.0 nm^-2, x = 0.4000
incomplete covering: c_A = 0.5, c_B = 0.8
m=n: interface term E_A (nm^-2), E_A/(m a), m times that, x
   1: -0.7111, -0.3556, -0.3556, 0.3005
   2: -1.1636, -0.2909, -0.5818, 0.3210
   5: -1.5495, -0.1550, -0.7748, 0.3604
  10: -1.5984, -0.0799, -0.7992, 0.3802
  20: -1.6000, -0.0400, -0.8000, 0.3902
long-block limit of E_A: -1.60 nm^-2
deviation delta/k: m times relative influence
  m=10: -1.172
  m=100: -2.075
  m=1000: -2.994
done: every assertion held
```
